**K-shell photoionization: exact dipole result, Born law and Coulomb correction**

For one 1s electron of a point charge $Z$, the program tests the nonrelativistic dipole cross section $\sigma$ and its high-energy limit $\sigma_B\propto Z^5\omega^{-7/2}$. With $\nu=Z/k$ in atomic units, where $k$ is the wave number of the outgoing electron, the ratio is $R=\sigma/\sigma_B=\exp[-\pi\nu+(7/2-\pi^2/6)\nu^2+O(\nu^4)]$. The program asserts that the closed formula agrees with a numerical integration of the radial equation in both velocity and length forms; the largest relative difference is $2.7\times10^{-7}$. It asserts that the bound and continuum oscillator strengths of hydrogen add up to one, which fixes the absolute scale. Fourier integrals confirm the plane-wave cross section and the factor of four between its length and velocity forms. Further assertions cover the expansion of $\ln R$, the threshold value $2\pi/e^4$, the local exponents and the retardation estimate. The output shows $R=0.743$ at 100 times the binding energy and $R=0.907$ at 1000 times, so the Born law is approached very slowly.

## Numerical verification

```python
"""
K-shell photoionization by a point charge Z (nonrelativistic, dipole).
Result under test, per electron, in atomic units (hbar = m = e = 1):
  sigma = (16 pi/3) alpha Z^5 k w^-4 * 2 pi nu exp(-4 nu arccot nu)
          / (1 - exp(-2 pi nu)),   nu = Z/k,  w = (k^2 + Z^2)/2,
with the high-energy law
  sigma_B = (8 pi/3) 2^(3/2) alpha Z^5 w^(-7/2)
and R = sigma/sigma_B = exp(-pi nu + (7/2 - pi^2/6) nu^2 + O(nu^4)).
w: photon energy, k: electron wave number, alpha: fine-structure constant,
W = w/I with I = Z^2/2 the binding energy, beta = k/c.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln

alpha = const.fine_structure
a0 = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
barn = a0**2 / 1e-28                       # one a0^2 in barn
mc2_keV = const.m_e * const.c**2 / const.e / 1e3
pi = np.pi


def sigma_exact(Z, w):
    k = np.sqrt(2*w - Z**2)
    nu = Z/k
    coulomb = 2*pi*nu/(-np.expm1(-2*pi*nu))
    overlap = np.exp(-4*nu*np.arctan2(1.0, nu))
    return 16*pi/3*alpha*Z**5*k/w**4*coulomb*overlap


def sigma_born(Z, w):
    return 8*pi/3*2**1.5*alpha*Z**5*w**-3.5


def ratio(W):
    return sigma_exact(1.0, W/2)/sigma_born(1.0, W/2)


def nu_of(W):
    return 1/np.sqrt(W - 1)


def sigma_numerical(Z, k):
    """Velocity and length cross sections from the integrated p wave."""
    def rhs(r, y):
        u, du = y[0], y[1]
        decay = np.exp(-Z*r)
        return [du, (2/r**2 - 2*Z/r - k*k)*u, u*r*decay, u*r*r*decay]
    r0, r1 = 1e-4, max(150/k, 40/Z)
    start = [r0**2*(1 - Z*r0/2), 2*r0 - 1.5*Z*r0**2, 0.0, 0.0]
    sol = solve_ivp(rhs, (r0, r1), start, method="DOP853",
                    rtol=1e-11, atol=1e-15)
    assert sol.success
    u, du, int_vel, int_len = sol.y[:, -1]
    p = np.sqrt(k*k + 2*Z/r1 - 2/r1**2)    # local wave number
    dp = (-Z/r1**2 + 2/r1**3)/p
    amp2 = p*u*u + (du + dp*u/(2*p))**2/p
    w = (k*k + Z*Z)/2
    common = 4*pi**2*alpha/w*(Z**3/pi)*(4*pi/3)*(2/pi)/amp2
    return common*(Z*int_vel)**2, common*(w*int_len)**2


# exact formula against the integrated radial equation, two operators
worst = 0.0
for Z, k in [(1.0, 0.5), (1.0, 1.0), (2.0, 3.0), (1.0, 10.0)]:
    ref = sigma_exact(Z, (k*k + Z*Z)/2)
    for value in sigma_numerical(Z, k):
        worst = max(worst, abs(value/ref - 1))
assert worst < 2e-5, worst

# the Coulomb factor itself, seen in the numerical wave at nu = 0.1
c2 = 3.5 - pi**2/6
R_num = sigma_numerical(1.0, 10.0)[0]/sigma_born(1.0, 50.5)
assert abs(R_num/np.exp(-0.1*pi + c2*0.01) - 1) < 2e-4

# absolute scale: bound + continuum oscillator strength must be one
x, gw = np.polynomial.legendre.leggauss(400)
r, gw = 30*(x + 1), 30*gw
f_bound = 0.0
n_max = 40
for n in range(2, n_max + 1):
    norm = np.exp(0.5*(3*np.log(2/n) + gammaln(n - 1)
                       - np.log(2*n) - gammaln(n + 2)))
    R_np = norm*np.exp(-r/n)*(2*r/n)*eval_genlaguerre(n - 2, 3, 2*r/n)
    dip = np.sum(gw*R_np*2*np.exp(-r)*r**3)
    f_n = 2/3*0.5*(1 - 1/n**2)*dip**2
    f_bound += f_n
f_bound += f_n*n_max**3/(2*(n_max + 0.5)**2)   # n^-3 tail
f_cont = quad(lambda t: sigma_exact(1.0, 0.5/t)*0.5/t**2, 0, 1,
              epsabs=1e-12)[0]/(2*pi**2*alpha)
assert abs(f_bound + f_cont - 1) < 1e-5, f_bound + f_cont


# plane-wave final state from Fourier integrals of the 1s function
def plane_wave_amplitudes(Z, k):
    psi0 = np.sqrt(Z**3/pi)

    def j1(q):
        return q/3 if q < 1e-4 else np.sin(q)/q**2 - np.cos(q)/q
    opts = dict(limit=500, epsabs=1e-12, epsrel=1e-10)
    ft = quad(lambda s: 4*pi/k*s*np.sin(k*s)*psi0*np.exp(-Z*s),
              0, 45/Z, **opts)[0]
    dip = quad(lambda s: 4*pi*s**3*j1(k*s)*psi0*np.exp(-Z*s),
               0, 45/Z, **opts)[0]
    return k*ft, (k*k + Z*Z)/2*dip


for Z, k in [(1.0, 0.7), (1.0, 4.0), (2.0, 5.0)]:
    vel, length = plane_wave_amplitudes(Z, k)
    w = (k*k + Z*Z)/2
    s_pw = 4*pi**2*alpha/w*k/(2*pi)**3*(4*pi/3)*vel**2
    assert abs(s_pw/(8*pi/3*alpha*Z**5*k**3/w**5) - 1) < 1e-6
    assert abs(length/vel - 2) < 1e-5
pw_ratio = (length/vel)**2


# retardation in the plane-wave total: relative change beta^2
def retardation(Z, beta):
    k = beta/alpha
    w = (k*k + Z*Z)/2
    kap = w*alpha

    def integrand(c):
        q2 = k*k + kap*kap - 2*k*kap*c
        return 0.75*(1 - c*c)*((k*k + Z*Z)/(q2 + Z*Z))**4
    return quad(integrand, -1, 1)[0] - 1


ret = retardation(0.1, 0.1)
assert abs(ret/0.1**2 - 1) < 0.05, ret

# expansion of ln R: only -pi nu is odd; next terms nu^2 and nu^4
c4 = 0.25 - 4/3 + pi**4/180
for nu in (0.1, 0.15):
    rest = np.log(ratio(1 + 1/nu**2)) + pi*nu - c2*nu**2
    assert abs(rest/nu**4/c4 - 1) < 0.03, rest/nu**4

# threshold limit and monotonic approach to one
R_thr = ratio(1 + 1e-7)
assert abs(R_thr/(2*pi*np.exp(-4)) - 1) < 1e-5
scan = ratio(1 + np.logspace(-4, 7, 2000))
assert np.all(np.diff(scan) > 0) and scan[-1] < 1


# local exponents by central differences
def slopes(W, h=1e-3):
    up, dn = np.exp(h), np.exp(-h)
    s_w = np.log(sigma_exact(1, W/2*up)/sigma_exact(1, W/2*dn))/(2*h)
    s_Z = np.log(sigma_exact(up, W/2)/sigma_exact(dn, W/2))/(2*h)
    return s_w, s_Z


s_w, s_Z = slopes(1e4)
assert abs(s_w - (-3.5 + pi*0.01/2)) < 3e-4
assert abs(s_Z - (5 - pi*0.01)) < 5e-4

# ---- output ----
print(f"alpha = {alpha:.7f}; a0^2 = {barn:.5e} barn")
print(f"I(Z=1) = {hartree_eV/2:.4f} eV; mc^2 = {mc2_keV:.3f} keV")
print(f"largest relative error, formula vs radial eq.: {worst:.1e}")
print(f"R from radial eq. at nu=0.1: {R_num:.5f}")
print(f"exp(-0.1 pi) = {np.exp(-0.1*pi):.5f}")
print(f"with nu^2 term: {np.exp(-0.1*pi + c2*0.01):.5f}")
print(f"nu^2 coefficient = {c2:.5f}; nu^4 coefficient = {c4:.5f}")
print(f"oscillator strength H: bound {f_bound:.5f}, "
      f"continuum {f_cont:.5f}, sum {f_bound + f_cont:.5f}")
print(f"plane wave, length/velocity cross section: {pw_ratio:.5f}")
print(f"retardation change at beta=0.1: {ret:.5f}")
s_thr = sigma_exact(1.0, 0.5*(1 + 1e-7))*barn/1e6
print(f"threshold: R = {R_thr:.5f}, sigma(H) = {s_thr:.4f} Mbarn")
print("W=w/I, nu, R, exp(-pi nu), with nu^2, d/dln w, d/dln Z")
for W in (10.0, 100.0, 1000.0, 10000.0):
    nu = nu_of(W)
    s_w, s_Z = slopes(W)
    print(f"{W:7.0f} {nu:.5f} {ratio(W):.5f} {np.exp(-pi*nu):.5f} "
          f"{np.exp(-pi*nu + c2*nu**2):.5f} {s_w:.4f} {s_Z:.4f}")
print("target R, W, H photon energy (keV), energy/mc^2, beta^2")
for target in (0.5, 0.9, 0.99):
    W = brentq(lambda v: ratio(v) - target, 1.001, 1e7)
    energy = W*hartree_eV/2e3
    beta2 = (alpha/nu_of(W))**2
    print(f"{target:.2f} {W:.5g} {energy:.5g} {energy/mc2_keV:.4g} "
          f"{beta2:.4g}")
    if target == 0.9:
        Z_lim = np.sqrt(mc2_keV/energy)
print(f"Z at which the R=0.9 energy equals mc^2: {Z_lim:.2f}")
Z, E_keV = 6.0, 10.0
w = E_keV*1e3/hartree_eV
k = np.sqrt(2*w - Z*Z)
print(f"model K shell: Z = {Z:.0f}, photon energy = {E_keV:.1f} keV")
print(f"I = {Z*Z*hartree_eV/2e3:.5f} keV; W = {2*w/Z**2:.3f}")
print(f"k = {k:.4f} /a0; nu = {Z/k:.5f}; beta^2 = {(k*alpha)**2:.4f}")
print(f"Born law, 2 electrons: {2*sigma_born(Z, w)*barn:.4f} barn")
print(f"exact dipole, 2 electrons: {2*sigma_exact(Z, w)*barn:.4f} barn")
s_pw = 2*8*pi/3*alpha*Z**5*k**3/w**5*barn
print(f"plane wave at finite k, 2 electrons: {s_pw:.4f} barn")
print(f"R = {sigma_exact(Z, w)/sigma_born(Z, w):.5f}; "
      f"exp(-pi nu) = {np.exp(-pi*Z/k):.5f}; "
      f"with nu^2: {np.exp(-pi*Z/k + c2*(Z/k)**2):.5f}")
print("OK")
```

Running it gives:

```
alpha = 0.0072974; a0^2 = 2.80029e+07 barn
I(Z=1) = 13.6057 eV; mc^2 = 510.999 keV
largest relative error, formula vs radial eq.: 2.7e-07
R from radial eq. at nu=0.1: 0.74404
exp(-0.1 pi) = 0.73040
with nu^2 term: 0.74408
nu^2 coefficient = 1.85507; nu^4 coefficient = -0.54217
oscillator strength H: bound 0.56500, continuum 0.43500, sum 1.00000
plane wave, length/velocity cross section: 4.00000
retardation change at beta=0.1: 0.01006
threshold: R = 0.11508, sigma(H) = 6.3043 Mbarn
W=w/I, nu, R, exp(-pi nu), with nu^2, d/dln w, d/dln Z
     10 0.33333 0.42853 0.35092 0.43124 -3.1336 4.2672
    100 0.10050 0.74300 0.72925 0.74304 -3.3594 4.7187
   1000 0.03164 0.90707 0.90538 0.90707 -3.4521 4.9042
  10000 0.01000 0.96925 0.96907 0.96925 -3.4845 4.9690
target R, W, H photon energy (keV), energy/mc^2, beta^2
0.50 15.827 0.21533 0.0004214 0.0007895
0.90 854.52 11.626 0.02275 0.04545
0.99 97341 1324.4 2.592 5.184
Z at which the R=0.9 energy equals mc^2: 6.63
model K shell: Z = 6, photon energy = 10.0 keV
I = 0.48980 keV; W = 20.416
k = 26.4384 /a0; nu = 0.22694; beta^2 = 0.0372
Born law, 2 electrons: 79.1489 barn
exact dipole, 2 electrons: 42.6280 barn
plane wave at finite k, 2 electrons: 73.4056 barn
R = 0.53858; exp(-pi nu) = 0.49019; with nu^2: 0.53933
OK
```
